# How long does oxygen take to diffuse across 100 nm silica?: a program that tests the result

```python
"""Oxygen diffusion through a silica film: characteristic time tau = L^2/D.

Result under test: with D = D0 exp(-E/(kB T)), D0 = 2.7e-4 cm2/s and
E = 1.16 eV, a film of L = 100 nm at T = 1273 K has tau of about 15 ms.
At t = tau a blocked far face, initially empty, is about 89% filled.
Other crossing times: L^2/(2D), mean filling time of a blocked far face;
L^2/(6D), time lag of the flux into a perfectly absorbing far face.

u = concentration / inlet concentration; k = interface reaction velocity;
b = k L / D. The numerical side is a finite-volume solution of the
diffusion equation in nm and ms; the other side is the derived formulas.
"""
import numpy as np
from scipy import constants
from scipy.linalg import expm
from scipy.optimize import brentq

KB_EV = constants.k / constants.e
D0 = 2.7e-4            # cm2/s
E_ACT = 1.16           # eV
TEMP = 1273.0          # K
L_NM = 100.0           # nm


def diffusivity(temp, energy=E_ACT):
    """Diffusivity in cm2/s."""
    return D0 * np.exp(-energy / (KB_EV * temp))


def crossing_time_ms(temp, energy=E_ACT):
    """L^2/D in ms."""
    length_cm = L_NM * 1e-7
    return 1e3 * length_cm**2 / diffusivity(temp, energy)


D_cm = diffusivity(TEMP)
D_nm = D_cm * 1e14 / 1e3       # nm2/ms
tau = crossing_time_ms(TEMP)   # ms
assert abs(tau - 15.0) < 1.0

# Rough typical values for dry oxidation of silicon near one atmosphere
SOLUBILITY = 5e16              # O2 molecules per cm3 of oxide
D_OVER_K = 80.0                # nm
DENSITY = 2.2                  # g/cm3
MOLAR_MASS = 60.08             # g/mol of SiO2
built_in = DENSITY * constants.N_A / MOLAR_MASS   # O2 per cm3 of new oxide
k_react = D_nm / D_OVER_K      # nm/ms
b = k_react * L_NM / D_nm

# Finite-volume solution, inlet held at u = 1, film initially empty
CELLS = 200
STEPS_PER_TAU = 200
h = L_NM / CELLS
dt = tau / STEPS_PER_TAU
times = dt * np.arange(8 * STEPS_PER_TAU + 1)


def solve_film(reaction_velocity=0.0, absorbing=False):
    """Return the last unknown's history and its steady value."""
    size = CELLS - 1 if absorbing else CELLS
    rate = D_nm / h**2
    matrix = (np.diag(np.full(size, -2 * rate))
              + np.diag(np.full(size - 1, rate), 1)
              + np.diag(np.full(size - 1, rate), -1))
    if not absorbing:          # the last node owns half a cell
        matrix[-1, -2] = 2 * rate
        matrix[-1, -1] = -2 * rate - 2 * reaction_velocity / h
    source = np.zeros(size)
    source[0] = rate
    steady = np.linalg.solve(matrix, -source)
    propagator = expm(matrix * dt)
    deficit = steady.copy()
    history = np.empty(len(times))
    for i in range(len(times)):
        history[i] = steady[-1] - deficit[-1]
        deficit = propagator @ deficit
    return history, steady[-1]


def blocked_series(t):
    """Far-face concentration when no oxygen leaves there."""
    n = np.arange(40)
    m = 2 * n + 1
    decay = np.exp(-m**2 * np.pi**2 * t / (4 * tau))
    return 1 - np.sum((-1.0)**n * 4 / (m * np.pi) * decay)


def absorbing_series(t):
    """Outgoing flux divided by its steady value."""
    n = np.arange(1, 41)
    decay = np.exp(-n**2 * np.pi**2 * t / tau)
    return 1 + 2 * np.sum((-1.0)**n * decay)


def mode_condition(beta):
    return beta * np.cos(beta) + b * np.sin(beta)


betas = np.array([brentq(mode_condition, (n - 0.5) * np.pi, n * np.pi)
                  for n in range(1, 41)])


def reacting_series(t):
    """Far-face concentration with a reacting interface."""
    amplitude = 2 / (betas * (1 + np.cos(betas)**2 / b))
    decay = np.exp(-betas**2 * t / tau)
    return 1 / (1 + b) - np.sum(amplitude * np.sin(betas) * decay)


blocked, blocked_end = solve_film()
outlet, outlet_end = solve_film(absorbing=True)
flux_ratio = outlet / outlet_end
reacting, reacting_end = solve_film(reaction_velocity=k_react)

# The three series against the numerical histories
for i in range(10, len(times), 10):
    t = times[i]
    assert abs(blocked[i] - blocked_series(t)) < 5e-4
    assert abs(flux_ratio[i] - absorbing_series(t)) < 5e-4
    assert abs(reacting[i] - reacting_series(t)) < 5e-4

# Mean filling time and time lag from the numerical histories


def time_integral(values):
    return dt * (np.sum(values) - 0.5 * (values[0] + values[-1]))


fill_numeric = time_integral(1 - blocked)
lag_numeric = time_integral(1 - flux_ratio)
fill_time = L_NM**2 / (2 * D_nm)
lag_time = L_NM**2 / (6 * D_nm)
assert abs(fill_numeric / fill_time - 1) < 1e-3
assert abs(lag_numeric / lag_time - 1) < 1e-3

# Film growth during tau: numerical interface flux against the formula
growth_speed = k_react * reacting_end * SOLUBILITY / built_in   # nm/ms
growth_tau = L_NM * SOLUBILITY / built_in * b / (1 + b)         # nm
assert abs(growth_speed * tau / growth_tau - 1) < 1e-6
assert growth_tau / L_NM < 1e-4

# Temperature sensitivity by finite difference
slope_formula = -E_ACT / (KB_EV * TEMP**2)
slope_numeric = (np.log(crossing_time_ms(TEMP + 0.1))
                 - np.log(crossing_time_ms(TEMP - 0.1))) / 0.2
assert abs(slope_numeric / slope_formula - 1) < 1e-5

at_tau = STEPS_PER_TAU
print(f"Prefactor D0 = {D0:.1e} cm2/s")
print(f"Activation energy E = {E_ACT:.2f} eV")
print(f"Temperature T = {TEMP:.0f} K")
print(f"Film thickness L = {L_NM:.0f} nm = {L_NM*1e-7:.1e} cm")
print(f"Boltzmann constant = {KB_EV:.4e} eV/K")
print(f"Thermal energy kB T = {KB_EV*TEMP:.4f} eV")
print(f"E/(kB T) = {E_ACT/(KB_EV*TEMP):.3f} (no unit)")
print(f"Boltzmann factor = {D_cm/D0:.3e} (no unit)")
print(f"Diffusivity D = {D_cm:.3e} cm2/s")
print(f"tau = L^2/D = {tau:.2f} ms = {tau/1e3:.5f} s")
print(f"Mean filling time L^2/(2D) = {fill_time:.2f} ms")
print(f"  same, from numerical history = {fill_numeric:.2f} ms")
print(f"Time lag L^2/(6D) = {lag_time:.2f} ms")
print(f"  same, from numerical history = {lag_numeric:.2f} ms")
print("Blocked far face, concentration / inlet value (no unit):")
print(f"  at L^2/(6D): {blocked_series(lag_time):.3f}")
print(f"  at L^2/(2D): {blocked_series(fill_time):.3f}")
print(f"  at L^2/D: {blocked_series(tau):.3f}")
print(f"  at L^2/D, numerical: {blocked[at_tau]:.3f}")
print("Absorbing far face, flux / steady flux (no unit):")
print(f"  at L^2/(6D): {absorbing_series(lag_time):.3f}")
print(f"  at L^2/D: {absorbing_series(tau):.5f}")
print(f"Rough D/k = {D_OVER_K:.0f} nm")
print(f"b = kL/D = {b:.2f} (no unit)")
print(f"Lowest mode number beta = {betas[0]:.4f} (no unit)")
print(f"Reacting face, steady u = {1/(1+b):.3f} (no unit)")
print(f"Reacting face, u at tau = {reacting_series(tau):.3f} (no unit)")
print(f"  fraction of steady u = {reacting_series(tau)*(1+b):.3f} (no unit)")
print(f"Rough solubility C = {SOLUBILITY:.1e} cm^-3")
print(f"Rough oxide density = {DENSITY:.1f} g/cm3")
print(f"Molar mass of SiO2 = {MOLAR_MASS:.2f} g/mol")
print(f"O2 built into oxide N = {built_in:.2e} cm^-3")
print(f"C/N = {SOLUBILITY/built_in:.2e} (no unit)")
print(f"Oxide growth during tau = {growth_tau:.2e} nm")
print(f"Time to grow 1 nm at this rate = {1e-3/growth_speed:.0f} s")
print(f"d ln(tau)/dT = {100*slope_formula:.3f} percent per K")
print(f"tau at {TEMP-10:.0f} K = {crossing_time_ms(TEMP-10):.2f} ms")
print(f"tau at {TEMP+10:.0f} K = {crossing_time_ms(TEMP+10):.2f} ms")
for change in (-0.05, 0.05):
    changed = crossing_time_ms(TEMP, E_ACT + change)
    print(f"tau for E = {E_ACT+change:.2f} eV, same D0 = {changed:.1f} ms")
print("PASS")
```

It prints:

```
Prefactor D0 = 2.7e-04 cm2/s
Activation energy E = 1.16 eV
Temperature T = 1273 K
Film thickness L = 100 nm = 1.0e-05 cm
Boltzmann constant = 8.6173e-05 eV/K
Thermal energy kB T = 0.1097 eV
E/(kB T) = 10.574 (no unit)
Boltzmann factor = 2.556e-05 (no unit)
Diffusivity D = 6.902e-09 cm2/s
tau = L^2/D = 14.49 ms = 0.01449 s
Mean filling time L^2/(2D) = 7.24 ms
  same, from numerical history = 7.24 ms
Time lag L^2/(6D) = 2.41 ms
  same, from numerical history = 2.41 ms
Blocked far face, concentration / inlet value (no unit):
  at L^2/(6D): 0.167
  at L^2/(2D): 0.629
  at L^2/D: 0.892
  at L^2/D, numerical: 0.892
Absorbing far face, flux / steady flux (no unit):
  at L^2/(6D): 0.617
  at L^2/D: 0.99990
Rough D/k = 80 nm
b = kL/D = 1.25 (no unit)
Lowest mode number beta = 2.1064 (no unit)
Reacting face, steady u = 0.444 (no unit)
Reacting face, u at tau = 0.436 (no unit)
  fraction of steady u = 0.982 (no unit)
Rough solubility C = 5.0e+16 cm^-3
Rough oxide density = 2.2 g/cm3
Molar mass of SiO2 = 60.08 g/mol
O2 built into oxide N = 2.21e+22 cm^-3
C/N = 2.27e-06 (no unit)
Oxide growth during tau = 1.26e-04 nm
Time to grow 1 nm at this rate = 115 s
d ln(tau)/dT = -0.831 percent per K
tau at 1263 K = 15.75 ms
tau at 1283 K = 13.34 ms
tau for E = 1.11 eV, same D0 = 9.2 ms
tau for E = 1.21 eV, same D0 = 22.9 ms
PASS
```
